**Tracer correlation factor for a single vacancy on a square lattice**

The program tests the result f = (1 + c)/(1 − c) = 1/(π − 1) ≈ 0.4669, where c = 2/π − 1 is the mean cosine between successive tracer jumps and f is the limit of ⟨R²⟩/(n a²) after n jumps on a lattice of spacing a. It asserts the telescoped return sums against exact path counts, and the turning probabilities against sparse solutions of the trapped vacancy walk. It also asserts the finite-n displacement formula by propagating the joint law of direction and displacement. For one vacancy in time, it asserts that the growth per unit of ln N between 400 and 1600 hops agrees with the logarithmic law within 2 %. Master equations for periodic cells give f = 0.4806 for one vacancy in a 9 × 9 cell, and 0.4663 when two-vacancy results are extrapolated to the dilute limit. For a tagged atom in Cu(001) at 320 K, rough typical inputs give D* ≈ 2.0 × 10⁻¹⁷ cm²/s. The output also sizes neglected effects, among which an energy error of 0.05 eV matters most, changing D* by a factor of about 6.

## Program and output

```python
# RESULT UNDER TEST
# A tagged atom (tracer) on a square lattice moves only by exchange with a
# vacancy that hops to each of its 4 neighbours with probability 1/4.
# c = mean cosine between successive tracer jumps = 2/pi - 1
# f = (1 + c)/(1 - c) = 1/(pi - 1): limit of <R^2>/(n a^2) after n tracer jumps
# r_m = probability that a free walk is back at its start after 2m steps
# front, side, back = probabilities that the next tracer jump continues,
# turns to one given side, or reverses the last jump.
# Lengths are in lattice spacings a until the copper example.
import math
from fractions import Fraction
from itertools import combinations
import numpy as np
from scipy import sparse, constants
from scipy.sparse.linalg import spsolve

DIRECTIONS = [(1, 0), (0, 1), (-1, 0), (0, -1)]
c_exact = 2 / math.pi - 1
f_exact = 1 / (math.pi - 1)


def return_probability(m):
    return (math.comb(2 * m, m) / 4**m) ** 2


# ---- Lattice sums from exact counting of all paths ----
M = 12
size = 4 * M + 3
mid = size // 2
paths = np.zeros((size, size), dtype=np.int64)
paths[mid, mid] = 1
sum_diagonal = Fraction(0)
sum_two = Fraction(0)
sum_neighbour = Fraction(0)
for n in range(2 * M):
    total = 4**n
    home = int(paths[mid, mid])
    sum_diagonal += Fraction(home - int(paths[mid + 1, mid + 1]), total)
    sum_two += Fraction(home - int(paths[mid + 2, mid]), total)
    sum_neighbour += Fraction(home - int(paths[mid + 1, mid]), total)
    if n % 2 == 0:
        m = n // 2
        r = Fraction(math.comb(2 * m, m) ** 2, 16**m)
        assert Fraction(home, total) == r
        assert Fraction(int(paths[mid + 1, mid + 1]), total) == r * Fraction(m, m + 1)
        assert Fraction(int(paths[mid + 2, mid]), total) == r * Fraction(m, m + 1) ** 2
    paths = sum(np.roll(paths, d, axis=(0, 1)) for d in DIRECTIONS)
r_M = Fraction(math.comb(2 * M, M) ** 2, 16**M)
# Odd step numbers never reach home, (1,1) or (2,0), so they add nothing there.
assert sum_diagonal == 4 * M * r_M
assert sum_two == 4 * (1 - r_M) - 8 * M * r_M
assert sum_neighbour == 1 - r_M
big_M = 10000
wallis = big_M * return_probability(big_M)
assert abs(wallis - 1 / math.pi) < 1e-5


# ---- Trapped vacancy walk, solved from its definition ----
def vacancy_walk(n, periodic, tracer_stops=True):
    """Start behind the tracer; return front, side, back and all visits.
    Without periodic boundaries, the outside of the n x n block absorbs."""
    chain = sparse.diags([1.0, 1.0], [-1, 1], shape=(n, n)).tolil()
    if periodic:
        chain[0, n - 1] = 1.0
        chain[n - 1, 0] = 1.0
    unit = sparse.identity(n)
    hop = (sparse.kron(chain, unit) + sparse.kron(unit, chain)) / 4
    centre = (n // 2) * n + n // 2
    keep = np.ones(n * n, dtype=bool)
    keep[centre] = not tracer_stops
    matrix = (sparse.identity(n * n) - hop).tocsr()[keep][:, keep].tocsc()
    start = np.zeros(n * n)
    start[centre - n] = 1.0
    visits = np.zeros(n * n)
    visits[keep] = spsolve(matrix, start[keep], permc_spec="MMD_AT_PLUS_A")
    return np.array([visits[centre + n] / 4, visits[centre + 1] / 4,
                     visits[centre - n] / 4, visits.sum()])


small, large = 51, 101
p_small = vacancy_walk(small, True)[:3]
p_large = vacancy_walk(large, True)[:3]
# The periodic cell deviates from the infinite lattice as 1/size^2.
p_inf = (p_large * large**2 - p_small * small**2) / (large**2 - small**2)
front, side, back = p_inf
p_exact = np.array([2 / math.pi - 0.5, 0.5 - 1 / math.pi, 0.5])
assert np.max(np.abs(p_inf - p_exact)) < 2e-6
c_solved = front - back
f_solved = (1 + c_solved) / (1 - c_solved)
assert abs(c_solved - c_exact) < 3e-6
assert abs(f_solved - f_exact) < 5e-6


# ---- Mean square displacement after n jumps, by full propagation ----
def displacement_formula(n):
    c = c_exact
    return (1 + c) / (1 - c) - 2 * c * (1 - c**n) / (n * (1 - c) ** 2)


n_max = 20
axis = np.arange(-n_max, n_max + 1)
square = axis[:, None] ** 2 + axis[None, :] ** 2
law = np.zeros((4, 2 * n_max + 1, 2 * n_max + 1))
for k, d in enumerate(DIRECTIONS):
    law[k, n_max + d[0], n_max + d[1]] = 0.25
turn = [front, side, back, side]
msd_per_jump = {1: float((law.sum(axis=0) * square).sum())}
for n in range(2, n_max + 1):
    new = np.zeros_like(law)
    for k, d in enumerate(DIRECTIONS):
        mixed = sum(turn[(k - old) % 4] * law[old] for old in range(4))
        new[k] = np.roll(mixed, d, axis=(0, 1))
    law = new
    msd_per_jump[n] = float((law.sum(axis=0) * square).sum()) / n
for n, value in msd_per_jump.items():
    assert abs(value - displacement_formula(n)) < 1e-4

# ---- One vacancy in time: logarithmic growth, seen from the tracer ----
# prob[r]: vacancy at r from tracer; x_prob[r]: same, weighted by tracer x.
# The cell is so wide that its periodic images are not felt in these steps.
width, N_early, N_late = 241, 400, 1600
prob = np.zeros((width, width))
x_prob = np.zeros((width, width))
for d in DIRECTIONS:
    prob[d] = 0.25
jumps = x_square = 0.0
record = {}
for step in range(1, N_late + 1):
    entering = [(d, prob[d] / 4, x_prob[d] / 4) for d in DIRECTIONS]
    prob = sum(np.roll(prob, d, axis=(0, 1)) for d in DIRECTIONS) / 4
    x_prob = sum(np.roll(x_prob, d, axis=(0, 1)) for d in DIRECTIONS) / 4
    prob[0, 0] = x_prob[0, 0] = 0.0
    for d, flow, x_flow in entering:
        prob[-d[0], -d[1]] += flow
        x_prob[-d[0], -d[1]] += x_flow + d[0] * flow
        jumps += flow
        x_square += d[0] ** 2 * flow + 2 * d[0] * x_flow
    if step in (N_early, N_late):
        record[step] = (jumps, 2 * x_square)
log_ratio = math.log(N_late / N_early)
jump_slope = (record[N_late][0] - record[N_early][0]) / log_ratio
msd_slope = (record[N_late][1] - record[N_early][1]) / log_ratio
# Besides the logarithm there is a constant, which cancels in the slope.
# The remaining corrections are of order ln(N)/N.
assert abs(jump_slope * math.pi - 1) < 0.02
assert abs(msd_slope * math.pi * (math.pi - 1) - 1) < 0.02


# ---- Diffusion coefficient in time from the many-vacancy master equation ----
def time_domain_factor(L, vacancies):
    """D divided by its value for uncorrelated tracer jumps, L x L cell."""
    sites = [(x, y) for x in range(L) for y in range(L) if (x, y) != (0, 0)]
    states = list(combinations(sites, vacancies))
    index = {s: i for i, s in enumerate(states)}
    rows, cols, tracer_jumps = [], [], []
    drift = np.zeros(len(states))
    for i, state in enumerate(states):
        for v in state:
            others = [u for u in state if u != v]
            for dx, dy in DIRECTIONS:
                target = ((v[0] + dx) % L, (v[1] + dy) % L)
                if target in others:
                    continue
                if target == (0, 0):
                    moved = [((u[0] + dx) % L, (u[1] + dy) % L) for u in others]
                    moved.append((dx % L, dy % L))
                else:
                    moved = others + [target]
                j = index[tuple(sorted(moved))]
                rows.append(i)
                cols.append(j)
                if target == (0, 0) and dx != 0:
                    tracer_jumps.append((j, -dx))
                    drift[i] -= dx
    count = len(states)
    rates = sparse.coo_matrix((np.ones(len(rows)), (rows, cols)),
                              shape=(count, count)).tocsr()
    leaving = np.asarray(rates.sum(axis=1)).ravel()
    matrix = (sparse.diags(leaving) - rates).tocsr()[1:, 1:].tocsc()
    future = np.zeros(count)      # expected later x displacement of tracer
    future[1:] = spsolve(matrix, drift[1:])
    memory = sum(dx * future[j] for j, dx in tracer_jumps)
    return 1 + 2 * memory / len(tracer_jumps)


cell = 9
p_cell = vacancy_walk(cell, True)
c_cell = p_cell[0] - p_cell[2]
f_one = time_domain_factor(cell, 1)
assert abs(f_one - (1 + c_cell) / (1 - c_cell)) < 1e-9
f_two_7 = time_domain_factor(7, 2)
f_two_9 = time_domain_factor(9, 2)
x7, x9 = 2 / 48, 2 / 80           # vacancies per site other than the tracer's
f_dilute = (f_two_9 * x7 - f_two_7 * x9) / (x7 - x9)
assert abs(f_two_9 - f_exact) < abs(f_two_7 - f_exact)
# With two vacancies per cell, density and cell-size effects vanish together.
# Linear extrapolation leaves terms of second order in 1/(L*L - 1).
assert abs(f_dilute - f_exact) < 0.01
density_slope = (f_two_9 - f_exact) / x9

# ---- Tagged Cu atom in the top layer of Cu(001): rough typical inputs ----
T = 320.0                         # K
cube_edge = 0.361                 # nm
E_form, E_move = 0.50, 0.40       # eV, surface vacancy
E_bulk_form = 1.3                 # eV, vacancy below the surface
E_adatom_path = 1.4               # eV, adatom formation plus exchange
E_pair = 0.10                     # eV, binding of two surface vacancies
attempt = 1e13                    # 1/s
terrace = 50.0                    # nm, side of square terrace
hour = 3600.0                     # s
kT = constants.k * T / constants.e
spacing = cube_edge / math.sqrt(2)
spacing_cm = spacing * 1e-7
c_v = math.exp(-E_form / kT)
w = attempt * math.exp(-E_move / kT)
tracer_rate = 4 * w * c_v
D_random = spacing_cm**2 * tracer_rate / 4
D_tracer = f_exact * D_random
rms_hour = math.sqrt(4 * D_tracer * hour) * 1e7

half = round(terrace / (2 * spacing))
p_t = vacancy_walk(2 * half + 1, False)
p_return = p_t[0] + 2 * p_t[1] + p_t[2]
c_t = p_t[0] - p_t[2]
f_t = (1 + c_t) / (1 - c_t)
jumps_per_encounter = 1 / (1 - p_return)
rms_encounter = spacing * math.sqrt(jumps_per_encounter * f_t)
assert p_return < 1 and abs(f_t / f_exact - 1) < 1e-3
hops_on_terrace = vacancy_walk(2 * half + 1, False, tracer_stops=False)[3]
loss_below = hops_on_terrace * math.exp(-(E_bulk_form - E_form - E_move) / kT)
adatom_ratio = math.exp(-(E_adatom_path - E_form - E_move) / kT)
paired = 4 * c_v * math.exp(E_pair / kT)
quantum = (constants.h * attempt / (constants.k * T)) ** 2 / 24
energy_factor = math.exp(0.05 / kT)
density_shift = density_slope * c_v / f_exact
assert max(loss_below, adatom_ratio, paired, density_shift) < 0.05

print("LATTICE SUMS")
for m in (10, 100, 10000):
    r = return_probability(m)
    print(f"M={m}: M r_M = {m*r:.6f}, sum A = {4*(1-r)-8*m*r:.6f}")
print(f"limits: 1/pi = {1/math.pi:.6f}, A = {4-8/math.pi:.6f}")
print("NEXT TRACER JUMP (solved walk; formula)")
for name, a, b in zip(("front", "each side", "back"), p_inf, p_exact):
    print(f"{name}: {a:.6f}; {b:.6f}")
print(f"mean cosine c: {c_solved:.6f}; {c_exact:.6f}")
print(f"correlation factor f: {f_solved:.6f}; {f_exact:.6f}")
print("<R^2>/(n a^2) AFTER n JUMPS (propagated; formula)")
for n in (1, 2, 5, 20):
    print(f"n={n}: {msd_per_jump[n]:.5f}; {displacement_formula(n):.5f}")
print(f"ONE VACANCY IN TIME, {N_early} to {N_late} hops")
print(f"tracer jumps per ln N: {jump_slope:.5f}; 1/pi = {1/math.pi:.5f}")
print(f"<R^2>/a^2 per ln N: {msd_slope:.5f}; f/pi = {f_exact/math.pi:.5f}")
print("PERIODIC CELLS, f from diffusion in time")
print(f"9x9, one vacancy: {f_one:.5f}")
print(f"7x7, two vacancies: {f_two_7:.5f}")
print(f"9x9, two vacancies: {f_two_9:.5f}")
print(f"two vacancies, dilute extrapolation: {f_dilute:.5f}")
print("Cu(001) TOP LAYER, rough inputs")
print(f"temperature: {T:.0f} K; kT = {kT:.5f} eV")
print(f"cube edge: {cube_edge:.3f} nm; spacing a = {spacing:.4f} nm")
print(f"vacancy formation: {E_form:.2f} eV; migration: {E_move:.2f} eV")
print(f"attempt frequency: {attempt:.1e} 1/s")
print(f"vacancy fraction: {c_v:.3e}")
print(f"vacancy hop rate per direction: {w:.3e} 1/s")
print(f"tracer jump rate: {tracer_rate:.4f} 1/s")
print(f"D without correlation: {D_random:.3e} cm2/s")
print(f"D* with correlation: {D_tracer:.3e} cm2/s")
print(f"D* converted: {D_tracer*1e14:.3e} nm2/s")
print(f"rms displacement in {hour:.0f} s: {rms_hour:.2f} nm")
print(f"terrace side: {terrace:.0f} nm; half-width {half} sites")
print(f"return probability at terrace centre: {p_return:.4f}")
print(f"tracer jumps per encounter: {jumps_per_encounter:.3f}")
print(f"rms displacement per encounter: {rms_encounter:.3f} nm")
print("NEGLECTED EFFECTS")
print(f"relative change of f by terrace edge, tracer at centre: {f_t/f_exact-1:.2e}")
print(f"relative change of f by vacancy density and finite cell size together: {density_shift:.1e}")
print(f"paired vacancies (binding {E_pair:.2f} eV): {paired:.1e}")
print(f"vacancy hops before terrace edge: {hops_on_terrace:.0f}")
print(f"loss to layer below (bulk {E_bulk_form:.1f} eV), at most: {loss_below:.1e}")
print(f"event rates, adatom path ({E_adatom_path:.1f} eV) / vacancy path: {adatom_ratio:.1e}")
print(f"tunnelling correction to hop rate (Wigner): {quantum:.3f}")
print(f"factor in D* for 0.05 eV energy error: {energy_factor:.2f}")
print("no test failed")
```

Running it gives:

```
LATTICE SUMS
M=10: M r_M = 0.310454, sum A = 1.392186
M=100: M r_M = 0.317515, sum A = 1.447179
M=10000: M r_M = 0.318302, sum A = 1.453457
limits: 1/pi = 0.318310, A = 1.453521
NEXT TRACER JUMP (solved walk; formula)
front: 0.136620; 0.136620
each side: 0.181690; 0.181690
back: 0.500000; 0.500000
mean cosine c: -0.363380; -0.363380
correlation factor f: 0.466942; 0.466942
<R^2>/(n a^2) AFTER n JUMPS (propagated; formula)
n=1: 1.00000; 1.00000
n=2: 0.63662; 0.63662
n=5: 0.54563; 0.54563
n=20: 0.48649; 0.48649
ONE VACANCY IN TIME, 400 to 1600 hops
tracer jumps per ln N: 0.31610; 1/pi = 0.31831
<R^2>/a^2 per ln N: 0.14601; f/pi = 0.14863
PERIODIC CELLS, f from diffusion in time
9x9, one vacancy: 0.48062
7x7, two vacancies: 0.49888
9x9, two vacancies: 0.48583
two vacancies, dilute extrapolation: 0.46626
Cu(001) TOP LAYER, rough inputs
temperature: 320 K; kT = 0.02758 eV
cube edge: 0.361 nm; spacing a = 0.2553 nm
vacancy formation: 0.50 eV; migration: 0.40 eV
attempt frequency: 1.0e+13 1/s
vacancy fraction: 1.335e-08
vacancy hop rate per direction: 5.015e+06 1/s
tracer jump rate: 0.2677 1/s
D without correlation: 4.361e-17 cm2/s
D* with correlation: 2.036e-17 cm2/s
D* converted: 2.036e-03 nm2/s
rms displacement in 3600 s: 5.42 nm
terrace side: 50 nm; half-width 98 sites
return probability at terrace centre: 0.7502
tracer jumps per encounter: 4.003
rms displacement per encounter: 0.349 nm
NEGLECTED EFFECTS
relative change of f by terrace edge, tracer at centre: 6.43e-05
relative change of f by vacancy density and finite cell size together: 2.2e-08
paired vacancies (binding 0.10 eV): 2.0e-06
vacancy hops before terrace edge: 11552
loss to layer below (bulk 1.3 eV), at most: 5.8e-03
event rates, adatom path (1.4 eV) / vacancy path: 1.3e-08
tunnelling correction to hop rate (Wigner): 0.094
factor in D* for 0.05 eV energy error: 6.13
no test failed
```
